Oxide thickness on silicon from the photoelectron intensity ratio

**The situation**

A silicon wafer carries a flat SiO₂ film of uniform thickness d. X-rays eject Si 2p electrons from both materials. Silicon atoms in the oxide and in the wafer give peaks at different energies, so their areas I_ox and I_Si can be measured separately. Define

R = I_ox / I_Si.

Two reference samples are measured under the same conditions. A very thick oxide gives the area I_ox,∞, and bare clean silicon gives I_Si,0. Their ratio is

R0 = I_ox,∞ / I_Si,0.

The attenuation length in the oxide is L = 3.4 nm for both peaks. The emission angle θ is measured from the surface normal, so normal emission means θ = 0.

Assume that the emitters are evenly distributed within each material, that the X-rays are not noticeably weakened over the depths involved, and that the electrons travel in straight lines. Diffraction and any intermediate oxide at the interface are neglected.

**Part (a)**

*Over a short path ds in the oxide, a fraction ds/L of the electrons is lost from the peak. Find the fraction T that crosses the whole film at angle θ.*

**Model answer.** Let N(s) be the number of electrons still in the peak after a path s. The loss over ds is proportional to the number present:

dN = −N ds/L.

Dividing by N and integrating from 0 to s gives

ln[N(s)/N(0)] = −s/L, so N(s) = N(0) exp(−s/L).

An electron leaving at angle θ crosses the thickness d along a slanted path s = d/cos θ. Therefore

T = exp[−d/(L cos θ)].

The attenuation length is the path over which the peak falls to 1/e of its initial strength. It is not a depth beyond which nothing escapes.

**Part (b)**

*Find I_ox and I_Si, and from them derive d in terms of R/R0.*

**Model answer.** Let A_ox be the detected oxide signal per unit depth before attenuation. It contains the emitter density, the cross section and the instrument response. An electron from depth z crosses the thickness z, so

I_ox = ∫₀ᵈ A_ox exp[−z/(L cos θ)] dz

= A_ox L cos θ {1 − exp[−d/(L cos θ)]}

= A_ox L cos θ (1 − T).

For a very thick oxide T → 0, hence I_ox,∞ = A_ox L cos θ and

I_ox = I_ox,∞ (1 − T).

For the wafer, let s now be the depth below the interface, A_Si the signal per unit depth and L_s the attenuation length inside silicon. Every electron from the wafer must also cross the whole film, which contributes the factor T:

I_Si = T ∫₀^∞ A_Si exp[−s/(L_s cos θ)] ds = T A_Si L_s cos θ.

Without a film T = 1, so I_Si,0 = A_Si L_s cos θ and

I_Si = I_Si,0 T.

Dividing the two signals gives

R = R0 (1 − T)/T,

R/R0 = 1/T − 1 = exp[d/(L cos θ)] − 1.

Adding 1 to both sides, taking the logarithm and multiplying by L cos θ yields

d = L cos θ ln(1 + R/R0).

The quantities A_ox, A_Si and L_s enter through

R0 = A_ox L/(A_Si L_s)

and need not be known separately if R0 is measured.

Two limits show how the formula behaves. For R ≪ R0, ln(1 + R/R0) ≈ R/R0, so d ≈ L cos θ R/R0: a thin film's thickness is proportional to the ratio. For R ≫ R0, d ≈ L cos θ ln(R/R0). The wafer signal is then a small fraction T of its bare value. A background error of b I_Si,0 in that signal is a relative error b/T, which grows exponentially with thickness. This limits the method for thick films.

**Part (c)**

*Show that R = R0 at normal emission implies an oxide thickness of about 2.36 nm. Explain what the condition means physically, and whether the two peaks have equal areas.*

**Model answer.** With R/R0 = 1 and cos θ = 1,

d = L ln(1 + 1) = L ln 2 = 3.4 nm × 0.6931 = 2.357 nm.

To three figures this is **2.36 nm, or 23.6 Å**.

No other thickness satisfies the condition, because

d(R/R0)/dd = [1/(L cos θ)] exp[d/(L cos θ)] > 0,

so the ratio rises steadily with thickness and takes each value once.

The condition R = R0 means (1 − T)/T = 1, hence T = 1/2. Half of the electrons from the wafer survive the crossing, so the silicon peak has half its bare-wafer area. The oxide peak has 1 − T = 1/2 of its thick-oxide area. The film thickness is thus the "half-thickness" of the oxide for these electrons.

A separate calculation confirms this. Integrating both signals over depth and searching numerically for R = R0 gives 2.3567 nm, with both signals at 0.5000 of their references. Passing the electrons through 100000 thin slices of the same film, each removing a small fixed fraction, gives a transmission of 0.499999. The small deficit comes from the finite slice width.

The areas are equal only if R0 = 1. As an illustration, take the round model values A_ox/A_Si = 0.5 and L_s = 3.0 nm. Then

R0 = 0.5 × 3.4/3.0 = 0.567,

and at R = R0 the oxide peak has 0.567 times the area of the silicon peak. Equal areas, R = 1, would instead mean

d = 3.4 nm × ln(1 + 1/0.567) = 3.46 nm.

Confusing R = 1 with R = R0 would therefore cause an error of 1.10 nm in this model. Changing the model values to A_ox/A_Si = 0.8 and L_s = 2.0 nm changes R0, but the thickness at R = R0 remains 2.3567 nm.

**Part (d)**

*On another sample, R = R0 is found at θ = 60°. What is its oxide thickness?*

**Model answer.** Since cos 60° = 1/2,

d = L cos θ ln 2 = 3.4 nm × 0.5 × 0.6931 = 1.18 nm.

The slanted path through this film is d/cos θ = 2.36 nm, the same path as in part (c). Half the wafer electrons are again lost, in a film half as thick. In this model the factor cos θ cancels from R0. Near grazing emission cos θ is small and the paths are long, so a change of direction by elastic scattering can matter, and the straight-line assumption needs checking.

**Part (e)**

*For the film of part (c), find the thickness error caused by a 5% error in R/R0, and that caused by a 10% error in L with R/R0 held fixed. Which matters more?*

**Model answer.** Write r = R/R0. At normal emission d = L ln(1 + r), and differentiating at fixed L gives

δd ≈ L δr/(1 + r).

At r = 1 and δr = 0.05,

δd ≈ 3.4 nm × 0.05/2 = 0.085 nm,

which is 3.6% of the thickness. The full formula gives 2.271 nm for r = 0.95 and 2.441 nm for r = 1.05. The downward shift, 0.086 nm, is slightly larger than the upward one, 0.084 nm, because the logarithm becomes less steep as r increases.

At fixed r, d is proportional to L, so

δd/d = δL/L.

Raising L by 10% to 3.74 nm raises the thickness by 10%, to 2.59 nm, a change of 0.24 nm. Of these two errors, the one in L matters more. Repeating the intensity measurement does not reduce it, since the same L is used each time. The third figure in 2.36 nm is therefore meaningful as arithmetic for the stated L, but for a real film an error of only 1% in L already shifts the thickness by 0.024 nm. To keep this shift within 0.005 nm, L must be known to about 0.2%.

**Part (f)**

*The two peaks have slightly different kinetic energies. Suppose the wafer electrons have attenuation length L(1 + ε) in the oxide, while the oxide electrons keep L. Find the thickness at R = R0 and normal emission to first order in ε, and evaluate it for ε = 0.01.*

**Model answer.** The signals relative to their references are now

I_ox/I_ox,∞ = 1 − exp(−d/L),

I_Si/I_Si,0 = exp{−d/[L(1 + ε)]}.

R = R0 makes these two fractions equal, so

exp(−d/L) + exp{−d/[L(1 + ε)]} = 1.

For ε = 0 the solution is d/L = ln 2. Set d/L = ln 2 + δ, with δ of order ε. The first term is

exp(−ln 2 − δ) ≈ ½(1 − δ).

In the second, 1/(1 + ε) ≈ 1 − ε, and the product εδ is dropped as second order:

exp[−(ln 2 + δ)(1 − ε)] ≈ exp(−ln 2 − δ + ε ln 2) ≈ ½(1 − δ + ε ln 2).

The sum must equal 1:

1 − δ + ½ε ln 2 = 1, so δ = ½ε ln 2.

Hence

d ≈ L ln 2 (1 + ε/2).

For ε = 0.01 this gives 2.3685 nm, and the numerical solution of the full condition gives 2.3684 nm. The thickness rises by about 0.012 nm, or 0.5%. The sign is reasonable: at the old thickness the oxide peak has half of its reference area, but the better-penetrating wafer electrons give more than half of theirs. A slightly thicker film is needed to make the two fractions equal.

**Part (g)**

*Now let half the analysed area have thickness m − a and the other half m + a, with m ≥ a. Both peaks again have attenuation length L. If R = R0 at normal emission, find the mean thickness m. Evaluate it for a = 1.0 nm and compare it with the uniform-film result.*

**Model answer.** The detector adds the signals of the two halves, so T is replaced by its area average:

T̄ = ½{exp[−(m − a)/L] + exp[−(m + a)/L]}

= exp(−m/L) × ½[exp(a/L) + exp(−a/L)]

= exp(−m/L) cosh(a/L).

The ratio becomes R/R0 = (1 − T̄)/T̄, and R = R0 requires T̄ = 1/2:

exp(−m/L) cosh(a/L) = 1/2.

Solving for m,

m = L ln[2 cosh(a/L)] = L ln 2 + L ln cosh(a/L).

For a = 0 the uniform result returns. For a > 0 the hyperbolic cosine exceeds 1, so the true mean is larger than L ln 2. For a ≪ L, ln cosh(a/L) ≈ a²/(2L²), and the excess is about a²/(2L).

With a = 1.0 nm, m = 2.50 nm, so the two halves are 1.50 nm and 3.50 nm thick. The uniform-film formula would report 2.36 nm, which is 0.145 nm or 5.8% below the true mean. The reason is that the thin half transmits more extra wafer electrons than the thick half holds back. A single ratio at normal emission cannot reveal this: the uniform and the uneven film both give R = R0. The statement that R = R0 implies 2.36 nm therefore depends on the film being uniform, as well as on the value of L.

Values computed for the example and the checks

```
Attenuation length L in oxide: 3.4 nm
Model emission strength ratio, oxide/silicon: 0.5
Model attenuation length inside silicon: 3.0 nm
Reference ratio R0: 0.5667
ln 2: 0.6931
Thickness for R = R0, normal emission: 2.3567 nm
Same thickness, rounded: 2.36 nm = 23.6 angstrom
Oxide signal / thick-oxide signal: 0.5000
Silicon signal / bare-silicon signal: 0.5000
Transmission from 100000 thin slices: 0.499999
Thickness with strength 0.8, silicon length 2.0 nm: 2.3567 nm
Thickness if R = R0 is found at 60 degrees: 1.1784 nm
Thickness for R/R0 = 0.95: 2.2706 nm
Thickness for R/R0 = 1.05: 2.4407 nm
Linear estimate of that shift: 0.0850 nm
L raised by 10 percent: 3.74 nm
Thickness with the raised L: 2.5924 nm
Thickness for equal peak areas, R = 1: 3.4576 nm
Relative difference of the two lengths: 0.01
Thickness with that difference: 2.3684 nm
Its first-order estimate: 2.3685 nm
Patch deviation from mean thickness: 1.0 nm
Mean thickness of patched film with R = R0: 2.5017 nm
```
